# The Orientation Factor in Resonance Energy Transfer: Bounds, Mean and Distribution: verification in Python

```python
# Orientation factor of resonance energy transfer:
#   kappa = d.a - 3 (d.n)(a.n), with unit vectors d (donor dipole),
#   a (acceptor dipole) and n (donor-to-acceptor axis).
# Result under test: 0 <= kappa^2 <= 4; for independent isotropic d and a
# the mean of q = kappa^2 is 2/3, and its density diverges at q = 0 as
# ln(2+sqrt 3)/(2 sqrt 3 sqrt q), an inverse square root, not a logarithm.
import numpy as np
from scipy.integrate import quad
from scipy.constants import physical_constants

L = np.log(2 + np.sqrt(3))
C = L / (2 * np.sqrt(3))
rng = np.random.default_rng(12345)


def kappa_of(d, a, n):
    """Orientation factor from its definition, for arrays of unit vectors."""
    dot = lambda u, v: np.sum(u * v, axis=-1)
    return dot(d, a) - 3 * dot(d, n) * dot(a, n)


def random_units(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def density(q):
    """Derived probability density of q = kappa^2."""
    k = np.sqrt(q)
    outer = np.arccosh(k) if k > 1 else 0.0
    return (L - outer) / (2 * np.sqrt(3) * k)


def cumulative(q):
    """Derived probability that kappa^2 does not exceed q."""
    k = np.sqrt(q)
    if k <= 1:
        return L * k / np.sqrt(3)
    return (k * (L - np.arccosh(k)) + np.sqrt(k * k - 1)) / np.sqrt(3)


# Bounds: largest |kappa| is the largest singular value of 1 - 3 n n^T.
axis = random_units(1)[0]
largest = np.linalg.svd(np.eye(3) - 3 * np.outer(axis, axis),
                        compute_uv=False)[0]
assert abs(largest**2 - 4) < 1e-12
assert abs(kappa_of(axis, axis, axis)**2 - 4) < 1e-12

# Moments by product quadrature over the angles (exact for these polynomials).
nodes, weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
x, y, f = np.meshgrid(nodes, nodes, phi, indexing="ij")
w = weights[:, None, None] * weights[None, :, None] / (4 * len(phi))
d = np.stack([np.sqrt(1 - x**2), 0 * x, x], axis=-1)
a = np.stack([np.sqrt(1 - y**2) * np.cos(f),
              np.sqrt(1 - y**2) * np.sin(f), y], axis=-1)
k_grid = kappa_of(d, a, np.array([0.0, 0.0, 1.0]))
mean_q = np.sum(w * k_grid**2)
mean_q2 = np.sum(w * k_grid**4)
assert abs(mean_q - 2 / 3) < 1e-12
assert abs(mean_q2 - 24 / 25) < 1e-12

# Random orientations of all three vectors: bounds, bins and median.
count = 1_500_000
q_samples = kappa_of(random_units(count), random_units(count),
                     random_units(count))**2
assert q_samples.max() <= 4 + 1e-12 and q_samples.max() > 3.95
edges = np.array([0, 0.01, 0.1, 0.3, 0.6, 1.0, 1.5, 2.0, 2.5, 3.0, 3.5, 4.0])
observed = np.histogram(q_samples, edges)[0] / count
expected = np.array([quad(density, lo, hi)[0]
                     for lo, hi in zip(edges[:-1], edges[1:])])
sigma = np.sqrt(expected * (1 - expected) / count)
worst_bin = np.max(np.abs(observed - expected) / sigma)
assert worst_bin < 5          # five standard errors of the sampling
assert abs(expected.sum() - 1) < 1e-7
median_q = (np.sqrt(3) / (2 * L))**2
median_sampled = np.median(q_samples)
assert abs(median_sampled - median_q) < 0.005

# At a fixed donor angle kappa is uniform on [-s, s], s = sqrt(1+3 cos^2).
donor_angle = np.radians(60)
donor = np.array([np.sin(donor_angle), 0, np.cos(donor_angle)])
s = np.sqrt(1 + 3 * np.cos(donor_angle)**2)
m = 300_000
k_fixed = np.sort(kappa_of(donor, random_units(m), np.array([0, 0, 1.0])))
gap = np.max(np.abs((np.arange(m) + 0.5) / m - (k_fixed + s) / (2 * s)))
assert gap < 2.5 / np.sqrt(m)  # sampling limit of the largest deviation

# Cumulative probability by integrating over the two polar cosines, with the
# allowed share of azimuths found from kappa = sin sin cos(phi) - 2 cos cos.
grid = (np.arange(2000) + 0.5) / 2000
sines = np.sqrt(1 - grid**2)
ss, cc = np.outer(sines, sines), 2 * np.outer(grid, grid)


def cumulative_angles(q):
    k = np.sqrt(q)
    low = np.clip((cc - k) / ss, -1, 1)
    high = np.clip((cc + k) / ss, -1, 1)
    return np.mean(np.arccos(low) - np.arccos(high)) / np.pi


q_list = [1e-4, 1e-2, 0.25, 1.0, 2.25, 3.24]
angle_values = [cumulative_angles(q) for q in q_list]
for q, value in zip(q_list, angle_values):
    # midpoint grid error at the edges of the allowed azimuth range
    assert abs(value / cumulative(q) - 1) < 5e-3
ratio = angle_values[1] / angle_values[0]
log_ratio = (quad(lambda q: -np.log(q), 0, 1e-2)[0]
             / quad(lambda q: -np.log(q), 0, 1e-4)[0])
assert abs(ratio - 10) < 0.1 and log_ratio > 50

# Worked pair, atomic units; coupling checked with four point charges.
mu, R = 2.0, 40.0
n = np.array([0.0, 0.0, 1.0])
k_pair = kappa_of(donor, donor, n)
V_pair = mu**2 * k_pair / R**3
length = 0.04
charge = mu / length
V_charges = sum(
    i * j * charge**2
    / np.linalg.norm(R * n + (j - i) * donor * length / 2)
    for i in (1, -1) for j in (1, -1))
assert abs(V_charges / V_pair - 1) < 1e-4
V_rms = mu**2 / R**3 * np.sqrt(mean_q)
meV = physical_constants["Hartree energy in eV"][0] * 1000

print(f"largest kappa^2 from singular value: {largest**2:.6f} (no unit)")
print(f"largest kappa^2 among samples: {q_samples.max():.4f} (no unit)")
print(f"mean kappa^2 by quadrature: {mean_q:.6f} (no unit)")
print(f"mean kappa^4 by quadrature: {mean_q2:.6f} (no unit)")
print(f"standard deviation of kappa^2: {np.sqrt(mean_q2-mean_q**2):.4f}"
      " (no unit)")
print(f"ln(2+sqrt3): {L:.6f} (no unit)")
print(f"C = ln(2+sqrt3)/(2 sqrt3): {C:.6f} (no unit)")
print(f"number of random orientations: {count}")
print(f"worst bin deviation: {worst_bin:.2f} standard errors")
print(f"fixed donor angle: {np.degrees(donor_angle):.1f} degrees")
print(f"s at this angle: {s:.4f} (no unit)")
print(f"largest deviation from uniform law: {gap:.5f} (probability)")
for q in (1e-4, 1e-2, 0.25, 1.0, 2.25):
    print(f"density p(q) at q = {q:g}: {density(q):.4f} (no unit)")
for q, value in zip(q_list, angle_values):
    print(f"P(kappa^2 <= {q:g}): angles {value:.5f}, "
          f"formula {cumulative(q):.5f}")
print(f"P(0.01)/P(0.0001) from angles: {ratio:.3f} (no unit)")
print(f"same ratio for a density -ln q: {log_ratio:.2f} (no unit)")
print(f"median kappa^2: formula {median_q:.4f}, "
      f"samples {median_sampled:.4f} (no unit)")
print(f"fraction below the mean 2/3: {cumulative(2/3):.4f} (no unit)")
print(f"dipole of each molecule: {mu:.1f} atomic units")
print(f"separation: {R:.1f} bohr")
print(f"kappa of the pair: {k_pair:.4f} (no unit)")
print(f"kappa^2 of the pair: {k_pair**2:.4f} (no unit)")
print(f"rate relative to isotropic mean: {k_pair**2/mean_q:.5f} (no unit)")
print(f"coupling of the pair: {V_pair:.5e} hartree")
print(f"coupling from four charges: {V_charges:.5e} hartree")
print(f"coupling of the pair: {V_pair*meV:.4f} meV")
print(f"rms isotropic coupling: {V_rms:.5e} hartree")
print(f"rms isotropic coupling: {V_rms*meV:.4f} meV")
print("all tests passed")
```

Printed output:

```
largest kappa^2 from singular value: 4.000000 (no unit)
largest kappa^2 among samples: 3.9901 (no unit)
mean kappa^2 by quadrature: 0.666667 (no unit)
mean kappa^4 by quadrature: 0.960000 (no unit)
standard deviation of kappa^2: 0.7180 (no unit)
ln(2+sqrt3): 1.316958 (no unit)
C = ln(2+sqrt3)/(2 sqrt3): 0.380173 (no unit)
number of random orientations: 1500000
worst bin deviation: 2.10 standard errors
fixed donor angle: 60.0 degrees
s at this angle: 1.3229 (no unit)
largest deviation from uniform law: 0.00151 (probability)
density p(q) at q = 0.0001: 38.0173 (no unit)
density p(q) at q = 0.01: 3.8017 (no unit)
density p(q) at q = 0.25: 0.7603 (no unit)
density p(q) at q = 1: 0.3802 (no unit)
density p(q) at q = 2.25: 0.0682 (no unit)
P(kappa^2 <= 0.0001): angles 0.00760, formula 0.00760
P(kappa^2 <= 0.01): angles 0.07603, formula 0.07603
P(kappa^2 <= 0.25): angles 0.38017, formula 0.38017
P(kappa^2 <= 1): angles 0.76035, formula 0.76035
P(kappa^2 <= 2.25): angles 0.95253, formula 0.95253
P(kappa^2 <= 3.24): angles 0.99301, formula 0.99301
P(0.01)/P(0.0001) from angles: 10.000 (no unit)
same ratio for a density -ln q: 54.90 (no unit)
median kappa^2: formula 0.4324, samples 0.4333 (no unit)
fraction below the mean 2/3: 0.6208 (no unit)
dipole of each molecule: 2.0 atomic units
separation: 40.0 bohr
kappa of the pair: 0.2500 (no unit)
kappa^2 of the pair: 0.0625 (no unit)
rate relative to isotropic mean: 0.09375 (no unit)
coupling of the pair: 1.56250e-05 hartree
coupling from four charges: 1.56250e-05 hartree
coupling of the pair: 0.4252 meV
rms isotropic coupling: 5.10310e-05 hartree
rms isotropic coupling: 1.3886 meV
all tests passed
```
